# Muonic atom scaling and its breakdown inside the nucleus

A muon bound to a nucleus obeys the same equation as the electron of a one-electron ion, with a larger mass. For a point nucleus the mass change is a pure rescaling. A nucleus of radius $R$ adds a second length, and the scaling is lost when the orbit becomes as small as $R$. This page derives the scaling, bounds the energy on both sides of the breakdown, and applies the bounds to the muonic K lines of carbon and oxygen.

## Premises and conventions

1. One muon of mass $m_\mu$ and charge $-e$ moves around a nucleus of mass $M$ and charge $Ze$. The reduced mass is $\mu=m_\mu M/(m_\mu+M)$.
2. The motion is nonrelativistic and the interaction is electrostatic. Spin, radiative corrections and excitation of the nucleus are left out, as is the force of the atomic electrons on the muon.
3. The nucleus is a rigid sphere of radius $R$ with uniform charge density. The limit $R\to0$ is the point nucleus.
4. Energies are zero at infinite separation. The fine-structure constant $\alpha$ is defined by $\alpha\hbar c=e^2/4\pi\varepsilon_0$.
5. The electronic reference radius is $a_0/Z$, with $a_0=\hbar/(m_ec\alpha)$. It belongs to a single electron around a point nucleus of infinite mass.
6. The muonic K line is the transition $2p\to1s$.

The input for the muon mass is $m_\mu/m_e=$ 206.768.

## Step 1: the point nucleus

With the wave function written as $\psi=(u(r)/r)\,Y_{lm}$, the radial equation is

$$-\frac{\hbar^2}{2\mu}u''+\frac{\hbar^2l(l+1)}{2\mu r^2}u-\frac{Z\alpha\hbar c}{r}u=Eu .$$

The circular states, $l=n-1$, are sufficient here because they include both $1s$ and $2p$. Try

$$u=r^n e^{-r/(na_\mu)},\qquad \frac{u''}{u}=\frac{n(n-1)}{r^2}-\frac{2}{a_\mu r}+\frac{1}{n^2a_\mu^2}.$$

Since $l(l+1)=n(n-1)$, the terms in $1/r^2$ cancel. The terms in $1/r$ cancel if $\hbar^2/(\mu a_\mu)=Z\alpha\hbar c$. The constant term is the energy:

$$a_\mu=\frac{\hbar}{\mu cZ\alpha}=\frac{m_e}{\mu}\frac{a_0}{Z},\qquad E_n^{\rm pt}=-\frac{\hbar^2}{2\mu n^2a_\mu^2}=-\frac{\mu c^2(Z\alpha)^2}{2n^2}.$$

The function $u$ has no node at $r>0$, so by the node theorem it is the lowest state of its $l$.

Compared with the electronic reference, lengths shrink by $m_e/\mu$ and energies grow by $\mu/m_e$. For $M\to\infty$, $\mu\to m_\mu$ and

$$a_\mu\to\frac{m_e}{m_\mu}\frac{a_0}{Z},$$

which is 256 fm divided by $Z$.

## Step 2: where the muon enters the electronic K shell

The radial density of a circular state is $u^2\propto r^{2n}e^{-2r/(na_\mu)}$. Its logarithmic derivative, $2n/r-2/(na_\mu)$, vanishes at

$$r_n=n^2a_\mu .$$

The electronic $1s$ density peaks at $a_0/Z$ by the same formula. The two radii are equal when

$$n_K^2\,\frac{m_e}{\mu}\frac{a_0}{Z}=\frac{a_0}{Z}\quad\Longrightarrow\quad n_K=\sqrt{\mu/m_e}.$$

The charge $Z$ has dropped out. For $M\to\infty$ this gives $n_K=$ 14.4, so the largest whole $n$ with a circular orbit inside the K-shell radius is 14.

The electronic charge inside a muon orbit follows from the same scaling. The reference density $|\psi_e|^2=(Z^3/\pi a_0^3)e^{-2Zr/a_0}$ is largest at the origin. The fraction of one K electron inside the radius $r_n$ is therefore at most

$$\frac{Z^3}{\pi a_0^3}\,\frac{4\pi r_n^3}{3}=\frac43\left(\frac{Zr_n}{a_0}\right)^3=\frac43\left(\frac{n}{n_K}\right)^6 .$$

For $n=2$ and $M\to\infty$ the bound is 9.7 × 10⁻⁶.

## Step 3: the sphere and its single parameter

By Gauss's law, the charge within $r<R$ is $Ze(r/R)^3$, so the attractive force there is $Z\alpha\hbar c\,r/R^3$. Outside the sphere the potential energy is $-Z\alpha\hbar c/r$. Integrating the force inward from $R$ gives

$$V(r)=-\frac{Z\alpha\hbar c}{R}-\int_r^R\frac{Z\alpha\hbar c\,r'}{R^3}dr'=-\frac{Z\alpha\hbar c}{2R}\left(3-\frac{r^2}{R^2}\right),\qquad r\le R.$$

Now measure length in $R$ and energy in $\varepsilon$, and define

$$x=\frac rR,\qquad \varepsilon=\frac{Z\alpha\hbar c}{R},\qquad s=\frac{R}{a_\mu}.$$

Because $\hbar^2/\mu=Z\alpha\hbar c\,a_\mu$, the kinetic prefactor becomes $\hbar^2/(2\mu R^2\varepsilon)=1/(2s)$. The radial equation is then

$$-\frac1{2s}\frac{d^2u}{dx^2}+\frac{l(l+1)}{2sx^2}u+w(x)\,u=\frac E\varepsilon u,\qquad
w=\begin{cases}-\tfrac12(3-x^2)&x\le1\\-1/x&x\ge1.\end{cases}$$

The ratio $E/\varepsilon$ depends on $s$ alone for a given state. In these units the point energy is $E_n^{\rm pt}/\varepsilon=-s/(2n^2)$.

## Step 4: the comparison rule and one identity

Let two Hamiltonians $H_a$ and $H_b$ differ in their potentials alone, with $V_a\le V_b$ everywhere. Let $\psi_b$ be the normalised lowest state of $H_b$ for a given $l$. The variational principle within that $l$ gives

$$E_a\le\langle\psi_b|H_a|\psi_b\rangle\le\langle\psi_b|H_b|\psi_b\rangle=E_b .$$

A lower potential thus has a lower (or equal) lowest energy. The potentials below are ordered by one identity, which expanding the right side confirms:

$$x^3-3t^2x+2t^3=(x-t)^2(x+2t)\ \ge0\qquad(x>0,\ t>0).$$

## Step 5: a small nucleus

Inside the sphere, $w$ exceeds the point potential $-1/x$ by

$$D(x)=\frac1x-\frac{3-x^2}{2}=\frac{(x-1)^2(x+2)}{2x}\ge0,$$

which is the identity at $t=1$, divided by $2x$. Outside, the two potentials agree. The comparison rule gives $E\ge E^{\rm pt}$ for both $1s$ and $2p$.

For an upper bound, use the point states as trial functions in the sphere's Hamiltonian. Their energy is $E^{\rm pt}$ plus the mean of $\varepsilon D$ over the sphere. The normalised densities in $x$ are

$$u_{1s}^2=4s^3x^2e^{-2sx},\qquad u_{2p}^2=\frac{s^5}{24}x^4e^{-sx}.$$

Both exponentials are at most 1 and $D\ge0$, so replacing them by 1 can only raise the integrals:

$$\frac{E_{1s}-E_{1s}^{\rm pt}}{\varepsilon}\le4s^3\int_0^1x^2D\,dx=4s^3\left(\frac12-\frac12+\frac1{10}\right)=\frac25s^3,$$

$$\frac{E_{2p}-E_{2p}^{\rm pt}}{\varepsilon}\le\frac{s^5}{24}\int_0^1x^4D\,dx=\frac{s^5}{24}\left(\frac14-\frac3{10}+\frac1{14}\right)=\frac{s^5}{1120}.$$

Dividing the first line by $|E_{1s}^{\rm pt}|/\varepsilon=s/2$ gives the relative loss of $1s$ binding:

$$0\le\frac{E_{1s}-E_{1s}^{\rm pt}}{|E_{1s}^{\rm pt}|}\le\frac45\left(\frac R{a_\mu}\right)^2 .$$

Point scaling therefore holds for $1s$ in the limit $a_\mu\gg R$.

The point value of the K line is $E_K^{\rm pt}=\varepsilon(s/2-s/8)=\tfrac38\varepsilon s$. The line is lowest when $1s$ has its largest shift and $2p$ has none, and highest in the opposite case. Dividing the two shifts by $\tfrac38\varepsilon s$ gives

$$\boxed{\,1-\frac{16}{15}s^2\ \le\ \frac{E_K}{E_K^{\rm pt}}\ \le\ 1+\frac{s^4}{420}\,},\qquad E_K^{\rm pt}=\frac38\mu c^2(Z\alpha)^2 .$$

## Step 6: the oscillator bound

Continue the parabola of the interior to all $x$:

$$w_{\rm osc}(x)=-\frac32+\frac{x^2}2 .$$

Inside the sphere this is $w$ itself. Outside, $w_{\rm osc}-w=1/x-(3-x^2)/2=D(x)\ge0$. The oscillator potential is nowhere below the true one, so its ground energy is an upper bound on $E_{1s}$.

That ground state is $u=xe^{-\sqrt s\,x^2/2}$, for which $u''/u=sx^2-3\sqrt s$. The kinetic term gives $-x^2/2+3/(2\sqrt s)$, and the parabola cancels the first part. Hence

$$\frac{E_{1s}}\varepsilon\le-\frac32+\frac3{2\sqrt s}.$$

In ordinary units $\varepsilon/\sqrt s=\hbar\omega$, where $\omega=\sqrt{Z\alpha\hbar c/(\mu R^3)}$ is the frequency of the interior parabola:

$$\boxed{\,E_{1s}\le-\frac{3Z\alpha\hbar c}{2R}+\frac32\hbar\sqrt{\frac{Z\alpha\hbar c}{\mu R^3}}\,}$$

The bound holds for every $R>0$. It is negative when $s>1$, that is, when $R>a_\mu$.

## Step 7: a lower bound that shows the breakdown

An upper bound alone cannot show that the point energy is too low by a definite amount. For that, place a weakened Coulomb potential with a constant offset below $w$:

$$w_t(x)=-\frac{t^3}x-\frac32(1-t^2),\qquad0<t\le1 .$$

For $x\le1$ the identity gives

$$w-w_t=\frac{x^2}2-\frac{3t^2}2+\frac{t^3}x=\frac{(x-t)^2(x+2t)}{2x}\ge0 .$$

For $x\ge1$, use $(1-t^3)/x\le1-t^3$:

$$w-w_t=\frac32(1-t^2)-\frac{1-t^3}x\ \ge\ \frac{1-3t^2+2t^3}2=\frac{(1-t)^2(1+2t)}2\ge0 .$$

So $w_t\le w$ everywhere. A Coulomb potential weakened by the factor $t^3$ has its ground energy reduced by $t^6$, and the comparison rule gives

$$\frac{E_{1s}}\varepsilon\ge-\frac{s\,t^6}2-\frac32(1-t^2).$$

The derivative of the right side with respect to $t$ is $3t(1-st^4)$. For $s\ge1$ the maximum lies at $t=s^{-1/4}$. Inserting it and joining the result to the oscillator bound gives

$$\boxed{\,-\frac32+\frac1{\sqrt s}\ \le\ \frac{E_{1s}}\varepsilon\ \le\ -\frac32+\frac3{2\sqrt s}\,}\qquad(R\ge a_\mu).$$

For $s<1$ the derivative is positive up to $t=1$, and the best choice returns the point energy $-s/2$. The form of the lower bound therefore changes at $R=a_\mu$.

The point energy lies below the new lower bound by at least

$$-\frac32+\frac1{\sqrt s}+\frac s2=\frac{(\sqrt s-1)^2(\sqrt s+2)}{2\sqrt s},$$

which is positive for every $s>1$. For $s\to\infty$ both bounds on $E_{1s}/\varepsilon$ tend to $-3/2$. The energy then approaches $-3Z\alpha\hbar c/2R$, the bottom of the potential, instead of growing in magnitude as $\mu Z^2$.

### Check by diagonalisation

On the grid $x_j=jh$, with $j=1,2,\dots$, the operator $-d^2/dx^2$ for functions that vanish at $x=0$ is represented by

$$K_{jk}=\frac{(-1)^{j-k}}{h^2}\left[\frac2{(j-k)^2}-\frac2{(j+k)^2}\right]\ (j\ne k),\qquad K_{jj}=\frac1{h^2}\left[\frac{\pi^2}3-\frac1{2j^2}\right].$$

The potential is diagonal, with entries $w(x_j)$. The lowest eigenvalue of $K/(2s)+w$, computed with $h=1/6$ and 80 points, is compared here with the point formula:

| $s=R/a_\mu$ | Point value of $E_{1s}/\varepsilon$ | Sphere, by diagonalisation |
|---|---|---|
| 1 | $-1/2$ | −0.385 |
| 4 | $-2$ | −0.796 |

At $s=4$ the computed energy lies between the bounds $-1$ and $-3/4$.

## Illustration: muonic C and O K lines in elemental analysis

Consider a sample that contains $^{12}$C and $^{16}$O. Suppose that a muon bound to one of these nuclei emits the K line in the transition $2p\to1s$, and that the line energy is to identify the element. The question is whether the size of the nucleus can confuse the assignment.

The atomic masses are 12 u and 15.995 u. The nuclear mass is taken as the atomic mass minus $Z$ electron masses, with electronic binding omitted. The radius follows the model $R=r_0A^{1/3}$, where $A$ is the mass number and $r_0=$ 1.2 fm is an assumed parameter. The results are those of this model.

First compute $\mu$ and $a_\mu$, then $s=R/a_\mu$, and finally the interval of Step 5:

| Quantity | C ($Z=6$) | O ($Z=8$) |
|---|---|---|
| $a_\mu$ (fm) | 43.1 | 32.2 |
| $R$ (fm) | 2.75 | 3.02 |
| $s=R/a_\mu$ | 0.0638 | 0.0939 |
| Point K line $E_K^{\rm pt}$ (keV) | 75.25 | 134.1 |
| Lower end of interval (keV) | 74.92 | 132.8 |
| Upper end minus $E_K^{\rm pt}$ (eV) | 0.0030 | 0.025 |

Both nuclei have $s<1$, on the point-scaling side of the change at $R=a_\mu$. Nuclear size can lower the K line by at most 0.327 keV in carbon and 1.26 keV in oxygen. From the upper end of the carbon interval to the lower end of the oxygen interval there remains a gap of 57.6 keV. Within the model, the finite nuclear size cannot make the two K lines overlap, and a line that falls in one interval is assigned to carbon or oxygen without ambiguity between the two.